# Oxygen chemical-potential window for reducing germania on silicon-germanium: verification in Python

```python
"""Oxygen chemical-potential window for reducing GeO2 while keeping SiO2.

Result under test: with pure solids and no entropy, GeO2 is reduced and
SiO2 survives for H(SiO2)/2 < mu < H(GeO2)/2.
mu : chemical potential of one O atom, from half the O2 enthalpy at 298.15 K
H  : formation enthalpy per mole of dioxide
x  : Ge fraction of the alloy;  y : GeO2 fraction of the mixed oxide
Thermal data of solids and molecular data are rough inputs used only to
size the effects that the simple window neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar
from scipy.special import gammaln

R, K_B, H_PLANCK = const.R, const.k, const.h
EV = const.e * const.N_A / 1000.0          # kJ/mol in one eV per particle
T_REF, P_REF = 298.15, 1.0e5               # K, Pa
TORR = const.torr
H_GE, H_SI = -580.0, -911.0                # kJ/mol of dioxide

edge_ge, edge_si = H_GE / 2, H_SI / 2      # kJ per mol of O
width = edge_ge - edge_si

# ---- phase equilibrium by linear programming ----
# phase order: Si, SiO2, Ge, GeO2, metal M, oxide MO
OXYGEN = np.array([0, 2, 0, 2, 0, 1.0])
ELEMENTS = np.array([[1, 1, 0, 0, 0, 0],
                     [0, 0, 1, 1, 0, 0],
                     [0, 0, 0, 0, 1, 1.0]])


def equilibrium(mu=None, oxygen=None, metal=0.0, h_metal=0.0):
    """One mole each of Si and Ge; open (mu) or closed (oxygen) in O."""
    enthalpy = np.array([0, H_SI, 0, H_GE, 0, h_metal])
    amounts = [1.0, 1.0, metal]
    if oxygen is None:
        result = linprog(enthalpy - mu * OXYGEN, A_eq=ELEMENTS,
                         b_eq=amounts, method="highs")
    else:
        result = linprog(enthalpy, A_eq=np.vstack([ELEMENTS, OXYGEN]),
                         b_eq=amounts + [oxygen], method="highs")
    assert result.success
    return result.x, result.fun


def transition(phase):
    low, high = -800.0, -100.0
    for _ in range(40):
        middle = (low + high) / 2
        if equilibrium(mu=middle)[0][phase] > 0.5:
            high = middle
        else:
            low = middle
    return (low + high) / 2


assert abs(transition(1) - edge_si) < 1e-4
assert abs(transition(3) - edge_ge) < 1e-4

# inside the window elemental Si is oxidised and Ge is not
mu_middle = (edge_ge + edge_si) / 2
phases_middle = equilibrium(mu=mu_middle)[0]
assert np.allclose(phases_middle[:4], [0, 1, 1, 0], atol=1e-7)

# closed system: slope of enthalpy against oxygen content is mu
slope_si = equilibrium(oxygen=1.5)[1] - equilibrium(oxygen=0.5)[1]
slope_ge = equilibrium(oxygen=3.5)[1] - equilibrium(oxygen=2.5)[1]
assert abs(slope_si - edge_si) < 1e-6
assert abs(slope_ge - edge_ge) < 1e-6

# exchange GeO2 + Si -> Ge + SiO2: start enthalpy is that of GeO2 + Si
exchange = equilibrium(oxygen=2.0)[1] - H_GE
assert abs(exchange + 2 * width) < 1e-6

# model scavengers in excess, starting from SiO2 + GeO2
scavenger_results = []
for h_metal in (-250.0, -400.0, -550.0):
    phases, _ = equilibrium(oxygen=4.0, metal=10.0, h_metal=h_metal)
    left_si, left_ge = phases[1], phases[3]
    assert abs(left_si - float(h_metal > edge_si)) < 1e-7
    assert abs(left_ge - float(h_metal > edge_ge)) < 1e-7
    scavenger_results.append((h_metal, left_ge, left_si))

# ---- ideal mixing in alloy and oxide ----
T, x, y = 673.0, 0.30, 0.01
RT = R * T / 1000.0                        # kJ/mol
mix_ge = RT / 2 * np.log(y / x)
mix_si = RT / 2 * np.log((1 - y) / (1 - x))


def mixing_energy(n_ge, n_si):
    """-kT ln(number of arrangements), in kJ/mol units per particle."""
    return -RT * (gammaln(n_ge + n_si + 1) - gammaln(n_ge + 1)
                  - gammaln(n_si + 1))


sites = 1.0e6
alloy, oxide = (x * sites, (1 - x) * sites), (y * sites, (1 - y) * sites)
for step, formula in (((1, 0), mix_ge), ((0, 1), mix_si)):
    before = mixing_energy(*alloy) + mixing_energy(*oxide)
    after = (mixing_energy(alloy[0] - step[0], alloy[1] - step[1])
             + mixing_energy(oxide[0] + step[0], oxide[1] + step[1]))
    assert abs((after - before) / 2 - formula) < 1e-3
mix_width = mix_ge - mix_si

# ---- thermal Gibbs terms of solids: rough entropy, heat capacity ----
SOLIDS = {"Si": (20.0, 25.0), "SiO2": (40.0, 60.0),
          "Ge": (30.0, 25.0), "GeO2": (40.0, 60.0)}   # J/(mol K)


def solid_term(name):
    """G(T) - H(298.15 K) in kJ/mol for constant heat capacity."""
    entropy, heat_capacity = SOLIDS[name]
    return (-T * entropy - heat_capacity
            * (T * np.log(T / T_REF) - (T - T_REF))) / 1000.0


def solid_term_by_quadrature(name):
    """Same quantity from the integral of -S(T')."""
    entropy, heat_capacity = SOLIDS[name]
    nodes, weights = np.polynomial.legendre.leggauss(30)
    temps = T_REF + (T - T_REF) * (nodes + 1) / 2
    values = entropy + heat_capacity * np.log(temps / T_REF)
    integral = np.sum(weights * values) * (T - T_REF) / 2
    return (-T_REF * entropy - integral) / 1000.0


for solid in SOLIDS:
    assert abs(solid_term(solid) - solid_term_by_quadrature(solid)) < 1e-8
heat_ge = (solid_term("GeO2") - solid_term("Ge")) / 2
heat_si = (solid_term("SiO2") - solid_term("Si")) / 2
heat_width = heat_ge - heat_si

# ---- diatomic gases: masses (u), bond (m), wavenumber (1/cm) ----
# last entries: electronic degeneracy, symmetry number
O2 = (16.0, 16.0, 1.21e-10, 1580.0, 3, 2)
GEO = (72.6, 16.0, 1.62e-10, 990.0, 1, 1)


def gas_constants(gas):
    m1, m2, bond, wavenumber, degeneracy, symmetry = gas
    mass = (m1 + m2) * const.atomic_mass
    inertia = m1 * m2 / (m1 + m2) * const.atomic_mass * bond**2
    theta_rot = const.hbar**2 / (2 * inertia * K_B)
    theta_vib = H_PLANCK * const.c * wavenumber * 100 / K_B
    return mass, theta_rot, theta_vib, degeneracy, symmetry


def log_translation(mass, temp):
    return (1.5 * np.log(2 * np.pi * mass * K_B * temp / H_PLANCK**2)
            + np.log(K_B * temp / P_REF))


def gas_term(gas):
    """G(T, 1 bar) - H(298.15 K) in kJ/mol, classical rotation."""
    mass, t_rot, t_vib, degeneracy, symmetry = gas_constants(gas)
    log_q = (log_translation(mass, T) + np.log(degeneracy)
             + np.log(T / (symmetry * t_rot))
             - np.log(-np.expm1(-t_vib / T)))
    h_ref = 3.5 * R * T_REF + R * t_vib / np.expm1(t_vib / T_REF)
    return (-R * T * log_q - h_ref) / 1000.0


def gas_term_by_levels(gas):
    """Same quantity from explicit level sums and a numerical slope."""
    mass, t_rot, t_vib, degeneracy, symmetry = gas_constants(gas)
    # O2 in its ground electronic state has odd rotational levels only
    j = np.arange(1, 400, 2) if symmetry == 2 else np.arange(0, 400)
    v = np.arange(0, 60)

    def log_q(temp):
        rotation = np.sum((2 * j + 1) * np.exp(-j * (j + 1) * t_rot / temp))
        vibration = np.sum(np.exp(-v * t_vib / temp))
        return (log_translation(mass, temp)
                + np.log(degeneracy * rotation * vibration))

    d = 0.01
    slope = (log_q(T_REF + d) - log_q(T_REF - d)) / (2 * d)
    return (-R * T * log_q(T) - R * T_REF**2 * slope) / 1000.0


for gas in (O2, GEO):
    # classical rotation is good to a few J/mol at these temperatures
    assert abs(gas_term(gas) - gas_term_by_levels(gas)) < 0.03


def log_pressure_by_minimum(cost, lowest):
    """ln(p/1 bar) minimising free energy of gas in a fixed volume.

    cost: standard Gibbs energy to make one mole of gas, kJ/mol."""
    result = minimize_scalar(
        lambda u: np.exp(u) * (cost / RT + u - 1),
        bounds=(lowest, 5.0), method="bounded",
        options={"xatol": 1e-8, "maxiter": 1000})
    return result.x


# O2 pressure at each edge, with thermal terms of the pure solids
log_p_ge = (2 * (edge_ge + heat_ge) - gas_term(O2)) / RT
log_p_si = (2 * (edge_si + heat_si) - gas_term(O2)) / RT
cost_o2 = (gas_term_by_levels(O2) + solid_term("Ge")
           - solid_term("GeO2") - H_GE)
assert abs(log_pressure_by_minimum(cost_o2, -150.0) - log_p_ge) < 0.01
to_log_torr = np.log10(P_REF / TORR)
log10_ge = log_p_ge / np.log(10) + to_log_torr
log10_si = log_p_si / np.log(10) + to_log_torr
density_o2 = np.exp(log_p_ge) * P_REF / (K_B * T)

# GeO2 + Ge -> 2 GeO(gas), rough GeO formation enthalpy
H_GEO = -50.0
cost_geo = (H_GEO + gas_term(GEO)
            - (H_GE + solid_term("GeO2") + solid_term("Ge")) / 2)
p_geo = P_REF * np.exp(-cost_geo / RT)
cost_levels = cost_geo - gas_term(GEO) + gas_term_by_levels(GEO)
log_p_check = log_pressure_by_minimum(cost_levels, -60.0)
assert abs(log_p_check - np.log(p_geo / P_REF)) < 0.01
error_factor = np.exp(10.0 / RT)

# greatest GeO evaporation rate at pressure p_geo (GeO2 in equilibrium
# with Ge, single GeO molecules only) and time to lose 1 nm GeO2 at that rate
mass_geo = gas_constants(GEO)[0]
flux = p_geo / np.sqrt(2 * np.pi * mass_geo * K_B * T)
# same flux from the one-sided average over a Maxwell distribution
speed = np.linspace(0, 12 * np.sqrt(K_B * T / mass_geo), 20001)
weight = np.exp(-mass_geo * speed**2 / (2 * K_B * T))
weight *= np.sqrt(mass_geo / (2 * np.pi * K_B * T))
integrand = speed * weight
mean_out = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(speed))
assert abs(p_geo / (K_B * T) * mean_out / flux - 1) < 1e-5
GEO2_DENSITY = 3.7                         # g/cm3, rough, glassy film
units_nm = GEO2_DENSITY * 1e6 / (72.6 + 32.0) * const.N_A * 1e-9
time_nm = 2 * units_nm / flux              # two GeO leave per GeO2

enthalpy_change = 30.0
edge_change = enthalpy_change / 2
total_width = width + mix_width + heat_width

print(f"H(GeO2), input: {H_GE:.0f} kJ/mol")
print(f"H(SiO2), input: {H_SI:.0f} kJ/mol")
print(f"1 eV per particle: {EV:.3f} kJ/mol")
print(f"germania edge: {edge_ge:.1f} kJ/mol O = {edge_ge/EV:.3f} eV")
print(f"silica edge: {edge_si:.1f} kJ/mol O = {edge_si/EV:.3f} eV")
print(f"width per O: {width:.1f} kJ/mol = {width/EV:.3f} eV")
print(f"width per O2 molecule: {2*width/EV:.3f} eV")
print(f"edge from phase search, GeO2: {transition(3)/EV:.3f} eV")
print(f"edge from phase search, SiO2: {transition(1)/EV:.3f} eV")
print(f"GeO2+Si -> Ge+SiO2: {exchange:.1f} kJ/mol")
print(f"mu with free Si present: {slope_si/EV:.3f} eV")
print(f"mu after all Si is oxidised: {slope_ge/EV:.3f} eV")
print(f"mid-window mu: {mu_middle/EV:.3f} eV")
print(f"Si oxidation there: {(H_SI-2*mu_middle)/EV:.3f} eV per Si")
for h_metal, left_ge, left_si in scavenger_results:
    print(f"scavenger {h_metal:.0f} kJ/mol O = {h_metal/EV:.3f} eV:")
    print(f"  fraction left: GeO2 {left_ge:.0f}, SiO2 {left_si:.0f}")
print(f"temperature: {T:.0f} K; kT = {RT/EV:.4f} eV")
print(f"Ge fraction in alloy: {x:.2f}; GeO2 in oxide: {y:.2f}")
print(f"mixing shift, germania edge: {mix_ge/EV:+.3f} eV")
print(f"mixing shift, silica edge: {mix_si/EV:+.3f} eV")
print(f"mixing change of width: {mix_width/EV:+.3f} eV")
for solid, (entropy, heat_capacity) in SOLIDS.items():
    print(f"rough S, Cp of {solid}: {entropy:.0f}, "
          f"{heat_capacity:.0f} J/(mol K)")
print(f"solid thermal shift, germania edge: {heat_ge/EV:+.3f} eV")
print(f"solid thermal shift, silica edge: {heat_si/EV:+.3f} eV")
print(f"solid thermal change of width: {heat_width/EV:+.3f} eV")
print(f"width with mixing and solid terms: {total_width/EV:.3f} eV")
print(f"GeO2 enthalpy change tried: {enthalpy_change:.0f} kJ/mol")
print(f"  resulting edge change: {edge_change/EV:.3f} eV")
print(f"mu of O in O2 at 1 bar and T: {gas_term(O2)/2/EV:.3f} eV")
print(f"log10(O2 pressure/Torr), germania edge: {log10_ge:.1f}")
print(f"log10(O2 pressure/Torr), silica edge: {log10_si:.1f}")
print(f"O2 density, germania edge: {density_o2:.0e} per m3")
print(f"rough H(GeO gas), input: {H_GEO:.0f} kJ/mol")
print(f"GeO pressure over Ge+GeO2: {p_geo/TORR:.0e} Torr")
print(f"factor for 10 kJ/mol error in H(GeO): {error_factor:.0f}")
print(f"rough GeO2 film density: {GEO2_DENSITY:.1f} g/cm3")
print(f"time to lose 1 nm GeO2 as GeO at the above pressure, no return: {time_nm:.0e} s")
print("no test failed")
```

It prints:

```
H(GeO2), input: -580 kJ/mol
H(SiO2), input: -911 kJ/mol
1 eV per particle: 96.485 kJ/mol
germania edge: -290.0 kJ/mol O = -3.006 eV
silica edge: -455.5 kJ/mol O = -4.721 eV
width per O: 165.5 kJ/mol = 1.715 eV
width per O2 molecule: 3.431 eV
edge from phase search, GeO2: -3.006 eV
edge from phase search, SiO2: -4.721 eV
GeO2+Si -> Ge+SiO2: -331.0 kJ/mol
mu with free Si present: -4.721 eV
mu after all Si is oxidised: -3.006 eV
mid-window mu: -3.863 eV
Si oxidation there: -1.715 eV per Si
scavenger -250 kJ/mol O = -2.591 eV:
  fraction left: GeO2 1, SiO2 1
scavenger -400 kJ/mol O = -4.146 eV:
  fraction left: GeO2 0, SiO2 1
scavenger -550 kJ/mol O = -5.700 eV:
  fraction left: GeO2 0, SiO2 0
temperature: 673 K; kT = 0.0580 eV
Ge fraction in alloy: 0.30; GeO2 in oxide: 0.01
mixing shift, germania edge: -0.099 eV
mixing shift, silica edge: +0.010 eV
mixing change of width: -0.109 eV
rough S, Cp of Si: 20, 25 J/(mol K)
rough S, Cp of SiO2: 40, 60 J/(mol K)
rough S, Cp of Ge: 30, 25 J/(mol K)
rough S, Cp of GeO2: 40, 60 J/(mol K)
solid thermal shift, germania edge: -0.066 eV
solid thermal shift, silica edge: -0.101 eV
solid thermal change of width: +0.035 eV
width with mixing and solid terms: 1.641 eV
GeO2 enthalpy change tried: 30 kJ/mol
  resulting edge change: 0.155 eV
mu of O in O2 at 1 bar and T: -0.742 eV
log10(O2 pressure/Torr), germania edge: -32.0
log10(O2 pressure/Torr), silica edge: -58.2
O2 density, germania edge: 1e-10 per m3
rough H(GeO gas), input: -50 kJ/mol
GeO pressure over Ge+GeO2: 9e-07 Torr
factor for 10 kJ/mol error in H(GeO): 6
rough GeO2 film density: 3.7 g/cm3
time to lose 1 nm GeO2 as GeO at the above pressure, no return: 3e+01 s
no test failed
```
